# Weibull slope and dielectric thickness in the cell-percolation model of breakdown

In a simple model of a gate dielectric that wears out by collecting random defects, a 4 nm layer has breakdown times with a Weibull slope of 1.59, and an 8 nm layer has a slope of 3.03. Doubling the thickness almost doubles the slope. A 50 nm layer with the same gate area and the same defect kinetics reaches only 10.5, although proportionality from 4 nm would predict about 20. Both facts follow from one formula, which also says when the slope may be called proportional to thickness.

The Weibull distribution gives the fraction of devices failed by time $t$ as $F=1-\exp[-(t/\eta)^\beta]$, with time scale $\eta$ and slope $\beta$. Taking logarithms twice gives

$$W\equiv\ln[-\ln(1-F)]=\beta\ln t-\beta\ln\eta ,$$

a straight line in $\ln t$. For a distribution that is not quite Weibull, the derivative $dW/d\ln t$ serves as a local slope. A large slope means that identical devices fail at nearly the same time.

Let the dielectric have thickness $d$ and gate area $A$, and divide it into cubic cells of edge $a$, the size of the region that one defect makes conducting. There are $N=A/a^2$ columns running from one electrode to the other, each with $n=d/a$ cells. Three assumptions define the model. Defects are created by a Poisson process, uniformly in space and independently of one another, and they do not heal. The mean number of defects per cell grows as a power of time,

$$x(t)=\left(\frac{t}{\tau}\right)^{\alpha}.$$

Breakdown occurs when, for the first time, every cell of some column contains a defect. The constant $\tau$ may depend strongly on field and temperature. The exponent $\alpha$ and the cell edge $a$ are taken to be the same for all thicknesses.

For a Poisson process the numbers of defects in separate cells are independent, and a cell is empty with probability $e^{-x}$. It is therefore filled with probability

$$\lambda=1-e^{-x}.$$

A column is complete with probability $q=\lambda^n$. Columns share no cells, so they too are independent, and the dielectric survives if none is complete:

$$1-F=(1-\lambda^n)^N .$$

Hence $-\ln(1-F)=-N\ln(1-q)$, and

$$W=\ln N+\ln[-\ln(1-q)] .$$

The slope follows from the chain rule, one link at a time. Differentiating the double logarithm gives

$$\frac{dW}{dq}=\frac{1}{(1-q)\,[-\ln(1-q)]}.$$

From $q=\lambda^n$ comes $dq/d\ln\lambda=nq$. From $\lambda=1-e^{-x}$ comes

$$\frac{d\ln\lambda}{dx}=\frac{e^{-x}}{1-e^{-x}}=\frac{1}{e^x-1},$$

and the power law gives $dx/d\ln t=\alpha x$. The product of the four factors is

$$\beta(t)=\frac{dW}{d\ln t}=\alpha n\;\frac{q}{(1-q)[-\ln(1-q)]}\;\frac{x}{e^x-1}. \tag{1}$$

No approximation has been made within the model. The factor $n$ is geometrical: a column needs $n$ independent successes, so its chance of completion varies as the $n$th power of $\lambda$. The factor $\alpha$ is kinetic, since it converts growth in defect number into growth in time. The two remaining factors are corrections. For small arguments,

$$\frac{q}{(1-q)[-\ln(1-q)]}=1+\frac q2+\dots,\qquad \frac{x}{e^x-1}=1-\frac x2+\dots$$

Their sizes at failure are found by evaluating them at the time $t_{63}$ when $F=1-1/e$, or 63.2 %. There $-N\ln(1-q)=1$, so $q=1-e^{-1/N}\approx 1/N$. For a gate with many columns the first correction is negligible. The filled fraction of cells is

$$\lambda_{63}=q^{1/n}\approx N^{-1/n}=e^{-(\ln N)/n}. \tag{2}$$

This is small only if $\ln N$ exceeds $n$ by a good factor: $\lambda_{63}=0.1$ for $\ln N=2.3\,n$ and $0.01$ for $\ln N=4.6\,n$. Under that condition $x_{63}\approx\lambda_{63}\ll1$, the second correction also tends to one, and

$$\beta\approx\alpha n=\frac{\alpha d}{a}. \tag{3}$$

This is the proportionality between slope and thickness. Where the condition holds, a straight line through measured slopes yields the ratio $\alpha/a$, but not $\alpha$ and $a$ separately; with thicker layers included, the line is too flat and the ratio comes out too small. In the example below, a line through the slopes for 4, 6 and 8 nm already has a gradient of 0.36 per nm instead of 0.40.

A local slope at one time does not yet show that the whole distribution is Weibull. To show that, keep $n$ fixed and measure time in units that shrink with area, $t=s\,\tau N^{-1/(\alpha n)}$. Then $x=s^\alpha N^{-1/n}$. Expanding $\lambda=x(1-x/2+\dots)$ and raising it to the $n$th power gives

$$N\lambda^n=s^{\alpha n}\left[1-\frac n2\,s^\alpha N^{-1/n}+\dots\right].$$

For $n\ge2$, the difference between $-N\ln(1-q)$ and $Nq$ is of order $1/N$, which is smaller still. As $N\to\infty$,

$$F\to1-\exp(-s^{\alpha n}),$$

a Weibull law of slope $\alpha n$. The leading error in $F$ is

$$\Delta F\approx-\frac n2\,N^{-1/n}\,s^{\alpha n+\alpha}\,e^{-s^{\alpha n}} .$$

For $n=3$, raising $N$ from $10^9$ to $10^{12}$ should reduce it tenfold. The computed largest differences are $5.80\times10^{-4}$ and $5.80\times10^{-5}$.

The starting formula can be tested without using the column probabilities at all. Defects were dropped one by one into randomly chosen cells of a small lattice with $N=400$, until some column was full, and this was repeated 4000 times for each thickness. For $n=2$, 3 and 4 the observed distribution differed from the predicted $F$ by less than 0.014, against an allowed distance of 0.031. Weibull fits gave slopes of 0.78, 1.13 and 1.44, where equation (1) at 63.2 % failure gives 0.78, 1.12 and 1.41. The ideal values $\alpha n$ are 0.80, 1.20 and 1.60, so for $n=3$ and 4 the simulation also shows the reduction caused by the second correction on so small a lattice; for $n=2$ the gap is only about twice the sampling error of 0.01.

For the worked example take a gate of 1 µm × 100 µm, with $a=1$ nm, $\alpha=0.4$ and $\tau=10^5$ s. The area is $10^8$ nm², so $N=10^8$ and $\ln N=18.4$. For an 8 nm layer, $n=8$ and equation (2) gives

$$\lambda_{63}=(10^8)^{-1/8}=0.100,\qquad x_{63}=-\ln(1-0.100)=0.105 .$$

The ideal slope is $0.4\times8=3.20$. The second correction is $0.1054/(e^{0.1054}-1)=0.948$, and the exact slope is $3.20\times0.948=3.03$. The failure time is $t_{63}=\tau x_{63}^{1/\alpha}=10^5\times0.1054^{2.5}\approx360$ s. Other thicknesses, at the same field and temperature so that $\tau$ is unchanged, give:

| $d$ (nm) | $\lambda_{63}$ | $\alpha d/a$ | exact slope |
|---:|---:|---:|---:|
| 4 | 0.010 | 1.60 | 1.59 |
| 6 | 0.046 | 2.40 | 2.34 |
| 8 | 0.100 | 3.20 | 3.03 |
| 10 | 0.158 | 4.00 | 3.66 |
| 12 | 0.215 | 4.80 | 4.24 |
| 50 | 0.692 | 20.0 | 10.5 |

The shortfall from proportionality grows from 0.5 % at 4 nm to 12 % at 12 nm and 48 % at 50 nm. The reason lies in equation (2). The longer the columns, the larger the fraction of cells already filled when the first column is completed, and the more often a new defect lands where one exists. The defect number keeps growing, but the filled fraction saturates. Had one set $\lambda=(t/\tau)^\alpha$ from the start, this effect would have been lost, and $\lambda$ would eventually have exceeded one.

The thick limit can be worked out too. Let $L=(\ln N)/n\ll1$. Then $\lambda_{63}\approx e^{-L}$, so $1-\lambda_{63}\approx L$ and $x_{63}=-\ln(1-\lambda_{63})\approx\ln(1/L)$. Also $1/(e^x-1)=(1-\lambda)/\lambda\approx L$. Substitution in equation (1) gives

$$\beta\approx\alpha n\,L\ln\frac1L=\alpha\ln N\,\ln\!\left(\frac{n}{\ln N}\right).$$

The slope of straight columns thus grows only logarithmically with thickness in the end. For $n=10^6$, an artificial value chosen to reach the limit, this law and equation (1) both give 80.33. The 50 nm layer has $L=0.37$ and lies between the two regimes: the limiting law would give 7.4 instead of 10.5.

The slope governs how lifetimes are carried from test structures to products. In the Weibull regime the time scale varies as $N^{-1/(\alpha n)}$, so at fixed thickness $t_{63}\propto A^{-1/\beta}$. For the 8 nm layer, a hundredfold larger area should shorten the life by the factor $100^{-1/3.20}=0.237$; the full model gives 0.224. Similarly, the time at which one device in a million has failed is predicted as $360\times(10^{-6})^{1/3.20}\approx4.8$ s, while the full model gives 4.3 s. The simple extrapolation is optimistic by 11 % relative to the full result, because the true slope between those two failure fractions is smaller than $\alpha n$.

Straight columns are a restrictive picture of a conducting path. Suppose instead that filled cells also connect across edges and corners. From any cell, a chain can then step to nine cells in the next layer, so away from the gate edge the number of shortest chains is about $M=N\,9^{n-1}$. When filled cells are sparse and overlaps between chains are neglected, $-\ln(1-F)\approx M\lambda^n$. The large prefactor shifts $W$ by a constant at given $n$, but the power $\lambda^n$ remains, and so does the leading slope $\alpha n$. The lifetime changes greatly. For 8 nm,

$$\lambda_{63}\approx M^{-1/n}=0.100\times9^{-7/8}=0.0146,$$

and $t_{63}$ falls to about 0.7 % of its straight-column value at the same $\tau$.

This argument was tested by finding connected clusters in lattices of 24 × 24 × 3 cells, which contain 42 436 shortest chains. At $\lambda=0.01$ the failed fraction was 0.038, where the chain count predicts $1-e^{-0.0424}=0.042$. Longer chains can only raise the failed fraction, so the shortfall points to overlap: chains that share cells tend to fail together. Between $\lambda=0.01$ and 0.02 the effective power of $\lambda$ was 2.88, with a sampling error of about 0.06, roughly 4 % below $n=3$. The test supports the power law for a thin layer; its use at 8 nm remains an estimate. For 50 nm, the straight-column value $\lambda_{63}=0.69$ lies far above the sparse regime in which chains can be counted this way. The slope of 10.5 is therefore a result for straight columns, and the bend away from proportionality would have to be recalculated for linked cells.

Several other departures act on the slope itself. If the film starts with a mean number $x_0$ of defects per cell, then $x=x_0+(t/\tau)^\alpha$ and $dx/d\ln t=\alpha(x-x_0)$. Equation (1) is multiplied by $1-x_0/x$. An as-grown density of $10^{18}$ cm⁻³ means $x_0=0.001$. At 8 nm the slope falls only from 3.03 to 3.01, but at 4 nm, where $x_{63}$ is about 0.010, it falls from 1.59 to 1.43. In addition, a fraction $N\lambda_0^4\approx10^8\times10^{-12}=10^{-4}$ of the 4 nm devices has failed before any stress is applied. Initial defects thus matter most in thin layers.

Roughness favours thin places. If a fraction $w_k$ of the columns has $n_k$ cells, then for small $q$ the sum $N\sum_k w_k\lambda^{n_k}$ replaces $N\lambda^n$, and $n$ in the slope becomes the weighted mean

$$\bar n=\frac{\sum_k w_k n_k\lambda^{n_k}}{\sum_k w_k\lambda^{n_k}} .$$

Let a tenth of the columns be one cell shorter than eight and a tenth one cell longer. At $\lambda\approx0.1$ the relative weights of 7, 8 and 9 cells are 1.0, 0.8 and 0.01, so $\bar n\approx7.45$. The rough film reaches 63.2 % failure slightly earlier, at $\lambda=0.092$, where $\bar n=7.43$. The slope becomes 2.83, although the average thickness is still 8 nm. This takes the same defect density in every column. At fixed voltage the thin places also carry a higher field, which would raise their weight further.

Devices also differ from one another. If $u=(t/\eta)^\beta$, the Weibull law makes $u$ an exponential variable of unit mean, and $\ln u$ has variance $\pi^2/6$. The standard deviation of $\ln t$ is therefore $\pi/(\sqrt6\,\beta)$, or 0.423 for $\beta=3.03$. At fixed voltage, a 1 % spread in thickness produces a 1 % spread in field. With a field of 5 MV/cm and $\ln\tau$ falling by 4 per MV/cm, this contributes $4\times5\times0.01=0.20$ to the standard deviation of $\ln t$. Here $n$ is held at eight. If $n=d/a$ also followed the thickness continuously, the scaling $t_{63}\propto N^{-1/(\alpha n)}$ would add about $0.01\,(\ln N)/(\alpha n)=0.06$ in the same direction; this part is left out below. A temperature spread of 3 K at 423 K, with an activation energy $E_a=0.7$ eV for $\tau$, contributes $E_a\,\delta T/(k_BT^2)=0.136$. Independent variances add:

$$\sigma=\sqrt{0.423^2+0.200^2+0.136^2}=0.487 .$$

Direct sampling of 200 000 devices with these spreads, again at $n=8$, gave 0.485. A Weibull law with this variance has slope $\pi/(\sqrt6\times0.487)=2.63$. The mixed distribution is no longer Weibull, so this number describes its width and should not be used to extrapolate its early tail.

The example is placed in the rough regime of aluminium oxide under the gate of a GaN transistor at 150 °C. Its 8 nm layer is on the thin side for such gates, and $a$, $\alpha$ and $\tau$ are round model values. The 50 nm entry has a thickness typical of the oxide in SiC power transistors, but it keeps the small gate and the kinetics of the example, so it is no prediction for those devices. Real devices break the assumption of identical, uniform layers; the spreads in field and temperature assumed above, at fixed $n$, lower the slope that matches the width of the distribution from 3.03 to 2.63, or 13 %; this is not the slope of its early tail. Flaws from processing can add a separate population of early failures, which the model does not contain.

The assumption of a constant field is more doubtful. At $t_{63}$ the straight-column model has $1.05\times10^{20}$ defects per cm³, a demanding density. If each carried one elementary charge, the charge density $\rho$ would give $dE/dz=\rho/\varepsilon$. At fixed voltage the added field must average to zero, so it equals $\rho(z-d/2)/\varepsilon$ and reaches $\rho d/(2\varepsilon)$ at the interfaces. With a relative permittivity of 9 this is 8.5 MV/cm, more than the applied 5 MV/cm. A net charged fraction of only 0.6 % shifts the interface field by 1 %. The model therefore needs nearly all defects to be neutral. Randomly placed charges of both signs that cancel only on average would still leave a field that varies from place to place. Linked chains ease the demand, since they need about seven times fewer defects.

Tunnelling adds a current through the layer, but little heat. For a barrier of 2.1 eV the electron tunnels through $2.1/0.5=4.2$ nm of the 8 nm layer, and a one-band estimate with a metal-like emitter and an oxide mass of $0.25\,m_e$ gives about 0.02 A/cm² at 150 °C. This figure is very sensitive to its inputs: oxide masses of $0.16\,m_e$ and $0.40\,m_e$ give about 2 and $10^{-4}$ A/cm², and a change of 0.2 eV in the barrier moves it by a factor of about 20. At 4 V this is 0.09 W/cm², or roughly 0.1 µW for the whole gate, too little to heat it appreciably. Even the largest of these currents dissipates only some 7 µW. By $t_{63}$, however, some 8 C/cm² would have passed if the current stayed at 0.02 A/cm², a value as uncertain as the current itself. Whatever damage this current does is contained in $\tau$ and $\alpha$. If trapped charge changes the current during stress, the single power law for $x(t)$ may fail, and with it the constant factor $\alpha$ in the slope. The numerical output gives the remaining inputs and intermediate values.

## Computed values

```
Cell edge 1.0 nm; growth exponent alpha 0.40; tau 1.0e+05 s
Gate 1 um x 100 um; columns N 1.00e+08; ln N 18.42
Field 5.0 MV/cm; temperature 423.1 K
Random-drop simulation: N 400, 4000 samples per thickness
  n 2: fitted slope 0.782, exact local slope 0.781, alpha*n 0.80, max CDF distance 0.0119
  n 3: fitted slope 1.128, exact local slope 1.116, alpha*n 1.20, max CDF distance 0.0089
  n 4: fitted slope 1.437, exact local slope 1.408, alpha*n 1.60, max CDF distance 0.0134
Weibull-limit error, n=3: N=1e9 5.80e-04, N=1e12 5.80e-05, ratio 0.1000
Thick limit n=1e6: exact slope 80.330, limiting law 80.329
Thickness series at 63.2 % failure:
  d 4 nm: lambda 0.0100, alpha*d/a 1.60, exact slope 1.592, ratio 0.995, t63 1.013e+00 s
  d 6 nm: lambda 0.0464, alpha*d/a 2.40, exact slope 2.343, ratio 0.976, t63 4.925e+01 s
  d 8 nm: lambda 0.1000, alpha*d/a 3.20, exact slope 3.034, ratio 0.948, t63 3.603e+02 s
  d 10 nm: lambda 0.1585, alpha*d/a 4.00, exact slope 3.665, ratio 0.916, t63 1.237e+03 s
  d 12 nm: lambda 0.2154, alpha*d/a 4.80, exact slope 4.241, ratio 0.884, t63 2.900e+03 s
  d 50 nm: lambda 0.6918, alpha*d/a 20.00, exact slope 10.487, ratio 0.524, t63 1.503e+05 s
Reference layer 8 nm: voltage 4.0 V, x63 0.1054, t63 360.3 s
Time to 1 ppm failure: exact 4.312 s, Weibull with alpha*d/a 4.805 s
Lifetime factor for 100 x area: exact 0.2237, Weibull 0.2371
Linked chains, 24x24x3 lattice: shortest chains 42436
  F at lambda 0.01: labelled 0.0377, chain count 0.0415
  F at lambda 0.02: labelled 0.2461; power of lambda 2.878 (n = 3)
  8 nm estimate: lambda 0.0146, t63 factor 7.31e-03
As-grown defects 1.0e+18 cm^-3: per cell 0.0010
  slope at 4 nm 1.434, at 8 nm 3.006
  fraction of 4 nm devices failed at start 9.98e-05
Roughness (10 % of columns -1 cell, 10 % +1 cell): slope 2.831
Spread inputs: thickness 1.0 %, field factor 4.0 cm/MV
  temperature 3.0 K, activation energy 0.70 eV
  std of ln t: intrinsic 0.423, thickness 0.200, temperature 0.136
  total std 0.487 (sampled 0.485); variance-equivalent slope 2.634
Defect density at t63 1.054e+20 cm^-3; relative permittivity 9.0
  edge field if all are charged 8.47 MV/cm
  charged fraction that shifts the field by 1 % 0.59 %
Tunnelling: barrier 2.1 eV, oxide mass 0.25 m_e, emitter mass 0.20 m_e
  barrier width 4.20 nm, exponent 20.79
  current density: cold 1.32e-02 A/cm2, at temperature of use 2.28e-02 A/cm2
  gate current 2.28e-08 A, power density 9.13e-02 W/cm2
  charge passed by t63 8.22e+00 C/cm2
```
